# A nonzero spin current does not prove spin transport: test program

```python
"""Equilibrium spin current of a two-dimensional Rashba gas.

Result under test: for H = k^2/2m + alpha (sx ky - sy kx), hbar = 1, the
conventional current J = {spin_x, v_y}/2 (spin = Pauli matrix / 2) equals
m^2 alpha^3 / (6 pi) at T = 0 when the chemical potential mu is above the
band crossing. In a hard-wall strip it equals the integrated edge torque.

Symbols: h2m = hbar^2/m (eV nm^2), alpha = Rashba coupling (eV nm),
beta = linear Dresselhaus coupling (eV nm), a = alpha/h2m (1/nm),
kT = thermal energy (eV). Spin is counted in hbar, so J is in eV/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]], complex)
SZ = np.array([[1, 0], [0, -1]], complex)
ONE = np.eye(2, dtype=complex)


def gauss(lo, hi, count):
    x, w = np.polynomial.legendre.leggauss(count)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def bulk(h2m, c1, c2, beta, mu, kT, angles=48):
    """Density and J from diagonalizing
    k^2 h2m/2 + c1 sx ky - c2 sy kx + beta (sx kx - sy ky) at each k."""
    shift = (max(abs(c1), abs(c2)) + abs(beta)) / h2m
    kmax = shift + np.sqrt(shift**2 + 2 * (max(mu, 0) + 40 * kT) / h2m)
    k, wk = gauss(0, kmax, 500)
    th = 2 * np.pi * (np.arange(angles) + 0.5) / angles
    kx = np.outer(k, np.cos(th)).ravel()[:, None, None]
    ky = np.outer(k, np.sin(th)).ravel()[:, None, None]
    weight = np.repeat(k * wk, angles) / (2 * np.pi * angles)
    ham = (h2m * (kx**2 + ky**2) / 2 * ONE + c1 * ky * SX - c2 * kx * SY
           + beta * (kx * SX - ky * SY))
    vy = h2m * ky * ONE + c1 * SX - beta * SY
    current = (SX @ vy + vy @ SX) / 4
    energy, vec = np.linalg.eigh(ham)
    occ = expit((mu - energy) / kT)
    mean = np.einsum('pin,pij,pjn->pn', vec.conj(), current, vec).real
    return weight @ occ.sum(1), weight @ (occ * mean).sum(1)


def cubic_law(h2m, alpha):
    return alpha**3 / (6 * np.pi * h2m**2)


def thermal_law(h2m, alpha, mu, kT):
    """Zero-temperature closed forms averaged over -df/dE."""
    a = alpha / h2m
    kap, w = gauss(0, a, 400)
    f = expit((mu - h2m * (kap**2 - a**2) / 2) / kT)
    below = h2m * kap * (3 * a**2 - kap**2) / (12 * np.pi)
    return (cubic_law(h2m, alpha) * expit(mu / kT)
            + np.sum(w * h2m * kap * f * (1 - f) / kT * below))


def strip(h2m, alpha, mu, kT, width, points, modes=80, dk=0.01, kmax=0.56):
    """Hard walls at y = 0, width. A spin rotation about x by 2 a y removes
    the coupling to ky. Spin axes x, y, z are represented by Pauli Y, Z, X,
    which makes the rotated Hamiltonian real."""
    a = alpha / h2m
    y1, w1 = gauss(0, width / 2, 200)
    nodes = np.concatenate([y1, y1 + width / 2])
    weights = np.concatenate([w1, w1])
    y = np.concatenate([nodes, points])
    q = np.pi * np.arange(1, modes + 1) / width
    basis = np.sqrt(2 / width) * np.sin(np.outer(q, y))
    slope = np.sqrt(2 / width) * q[:, None] * np.cos(np.outer(q, y))
    inner = basis[:, :nodes.size]
    cos_el = (inner * weights * np.cos(2 * a * nodes)) @ inner.T
    sin_el = (inner * weights * np.sin(2 * a * nodes)) @ inner.T
    flow, torque = np.zeros(y.size), np.zeros(y.size)
    half = np.arange(0.5 * dk, kmax, dk)
    for kx in np.concatenate([-half, half]):
        kin = np.diag(h2m * (q**2 + kx**2 - a**2) / 2)
        ham = np.block([[kin - alpha * kx * cos_el, alpha * kx * sin_el],
                        [alpha * kx * sin_el, kin + alpha * kx * cos_el]])
        energy, vec = np.linalg.eigh(ham)
        occ = expit((mu - energy) / kT) * dk / (2 * np.pi)
        up, dn = vec[:modes].T, vec[modes:].T
        u, v, du, dv = up @ basis, dn @ basis, up @ slope, dn @ slope
        flow += occ @ (h2m / 2 * (v * du - u * dv))
        sigma_z = 2 * u * v * np.cos(2 * a * y) + (u*u - v*v) * np.sin(2*a*y)
        torque += -alpha * kx * (occ @ sigma_z)
    m = nodes.size
    return nodes, weights, flow[:m], torque[:m], flow[m:]


def nonparabolic(h2m, alpha, density, gap, power):
    """T = 0 current for eps (1 + eps/gap) = h2m k^2/2 at fixed density.
    The coupling falls as (1 + eps/gap)^(-power), equal to alpha at kF."""
    kf = np.sqrt(2 * np.pi * density)

    def eps(k):
        return h2m * k**2 / (1 + np.sqrt(1 + 2 * h2m * k**2 / gap))
    ef = eps(kf)

    def coupling(k):
        return alpha * ((gap + ef) / (gap + eps(k)))**power

    def radius(mu, lam):
        return brentq(lambda k: eps(k) + lam * coupling(k) * k - mu,
                      0.4 * kf, 2 * kf, xtol=1e-14)

    def excess(mu):
        return (radius(mu, 1)**2 + radius(mu, -1)**2) / (4*np.pi) - density
    mu = brentq(excess, 0.6 * ef, 1.4 * ef, xtol=1e-14)
    total = 0.0
    for lam in (1, -1):
        k, w = gauss(0, radius(mu, lam), 80)
        deps = h2m * k / np.sqrt(1 + 2 * h2m * k**2 / gap)
        dcoup = -power * coupling(k) * deps / (gap + eps(k))
        total += np.sum(w * k * (lam * deps / 2 + coupling(k)
                                 + k * dcoup / 2)) / (4 * np.pi)
    return total


# Worked example: round parameters of a narrow-gap quantum well.
mass, alpha, density = 0.04, 0.03, 0.005
h2m = const.hbar**2 / (mass * const.m_e * const.e) * 1e18
kB = const.k / const.e
a = alpha / h2m
kf = np.sqrt(2 * np.pi * density)
ef = h2m * kf**2 / 2
mu = h2m * (np.pi * density - a**2)
j0 = cubic_law(h2m, alpha)

# Bulk current from diagonalization against the closed forms.
cold = mu / 40
n_num, j_num = bulk(h2m, alpha, alpha, 0, mu, cold)
assert abs(n_num / density - 1) < 1e-6
assert abs(j_num / j0 - 1) < 1e-6
j_half = bulk(h2m, alpha / 2, alpha / 2, 0, mu, cold)[1]
assert abs(j_num / j_half - 8) < 1e-4
j_high_mu = bulk(h2m, alpha, alpha, 0, 2 * mu, cold)[1]
assert abs(j_high_mu / j0 - 1) < 1e-6
for level in (-0.4, -0.25, -0.1):
    low = bulk(1, 1, 1, 0, level, 0.005)[1]
    assert abs(low / thermal_law(1, 1, level, 0.005) - 1) < 1e-5

# Split couplings: only c2 exerts torque on the x spin.
for c1, c2 in ((0.5, 0.8), (0.9, 0.3)):
    split = bulk(1, c1, c2, 0, 1, 0.025)[1]
    assert abs(split / (c1 * c2**2 / (6 * np.pi)) - 1) < 1e-5
j_no_torque = bulk(h2m, alpha, 0, 0, mu, cold)[1]
assert abs(j_no_torque) < 1e-6 * j0

# Torque operators, and their vanishing in every bulk eigenstate.
rng = np.random.default_rng(3)
for kx, ky in rng.normal(size=(10, 2)):
    c = 0.7
    ham = (kx**2 + ky**2) / 2 * ONE + c * (ky * SX - kx * SY)
    vel = (kx * ONE - c * SY, ky * ONE + c * SX)
    J = [[(s @ v + v @ s) / 4 for v in vel] for s in (SX, SY, SZ)]
    rate = [1j * (ham @ s - s @ ham) / 2 for s in (SX, SY, SZ)]
    expected = (-2*c*J[2][0], -2*c*J[2][1], 2*c*(J[0][0] + J[1][1]))
    vec = np.linalg.eigh(ham)[1]
    for r, e in zip(rate, expected):
        assert np.allclose(r, e, atol=1e-12)
        assert np.allclose(np.diag(vec.conj().T @ r @ vec), 0, atol=1e-12)

# Strip: plateau, edge torque and torque dipole. The finite basis limits
# the profile values at 5 and 10 nm to an accuracy of about 1%.
width, temp = 300.0, 77.0
points = np.array([5.0, 10.0, 25.0, 50.0, 100.0, 150.0])
y, w, flow, torque, profile = strip(h2m, alpha, mu, kB*temp, width, points)
j_warm = thermal_law(h2m, alpha, mu, kB * temp)
left = y < width / 2
edge_left = np.sum((w * torque)[left])
edge_right = np.sum((w * torque)[~left])
flow_sum, dipole = np.sum(w * flow), np.sum(w * y * torque)
assert abs(bulk(h2m, alpha, alpha, 0, mu, kB*temp)[1] / j_warm - 1) < 1e-5
assert abs(profile[-1] / j_warm - 1) < 2e-3
assert abs(profile[-2] / profile[-1] - 1) < 1e-2
assert abs(edge_left / profile[-1] - 1) < 1e-3
assert abs(edge_right / profile[-1] + 1) < 1e-3
assert abs((flow_sum + dipole) / flow_sum) < 1e-3

# Effects left out of the parabolic Rashba model.
gap, gamma, well, mobility, permittivity = 0.4, 0.027, 10.0, 1e5, 15.0
weak = alpha / 10
factor_weak = nonparabolic(h2m, weak, density, gap, 0) / cubic_law(h2m, weak)
assert abs(factor_weak / (1 + 6 * ef / gap) - 1) < 5e-3
assert abs(nonparabolic(h2m, alpha, density, 1e9, 0) / j0 - 1) < 1e-5
factor = nonparabolic(h2m, alpha, density, gap, 0) / j0
factor_var = nonparabolic(h2m, alpha, density, gap, 2) / j0
beta = gamma * (np.pi / well)**2
j_dress = bulk(h2m, alpha, alpha, beta, mu, cold)[1]
assert abs(j_dress / (j0 * (1 - (beta / alpha)**2)) - 1) < 1e-5
big_beta = bulk(1, 0.8, 0.8, 0.5, 1, 0.025)[1]
assert abs(big_beta / (0.8 * (0.64 - 0.25) / (6 * np.pi)) - 1) < 1e-5
room = kB * 300
mu_room = brentq(lambda x: bulk(h2m, alpha, alpha, 0, x, room, 8)[0]
                 - density, -0.1, 0.1)
j_room = bulk(h2m, alpha, alpha, 0, mu_room, room, 8)[1]
broadening = const.hbar / (mass * const.m_e * mobility * 1e-4)
spacing = 3 * h2m * np.pi**2 / (2 * well**2)
bohr = const.physical_constants['Bohr radius'][0] * 1e9
rs = mass / (permittivity * bohr * np.sqrt(np.pi * density))

print(f"effective mass                     {mass:.2f} electron masses")
print(f"Rashba coupling alpha              {alpha:.3f} eV nm")
print(f"electron density                   {density:.4f} nm^-2")
print(f"hbar^2/m                           {h2m:.4f} eV nm^2")
print(f"a = m alpha/hbar^2                 {a:.5f} nm^-1")
print(f"Fermi wavenumber without Rashba    {kf:.4f} nm^-1")
print(f"Fermi energy without Rashba        {ef:.5f} eV")
print(f"chemical potential at T=0          {mu:.5f} eV")
print(f"band bottom below crossing         {alpha*a/2:.3e} eV")
print(f"spin splitting 2 alpha kF          {2*alpha*kf:.5f} eV")
print(f"alpha n/2 part of J                {alpha*density/2:.5e} eV/nm")
print(f"kinetic part of J                  {j_num-alpha*n_num/2:.5e} eV/nm")
print(f"J from cubic law                   {j0:.5e} eV/nm")
print(f"J from cubic law, converted        {j0/10:.5e} eV/angstrom")
print(f"J from diagonalization             {j_num:.5e} eV/nm")
print(f"J at half alpha                    {j_half:.5e} eV/nm")
print(f"ratio of J, full to half alpha     {j_num/j_half:.5f}")
print(f"J at twice the chemical potential  {j_high_mu:.5e} eV/nm")
print(f"J/J0 without torque on x spin      {j_no_torque/j0:.1e}")
print(f"strip width                        {width:.0f} nm")
print(f"strip temperature                  {temp:.0f} K")
print(f"bulk J at strip temperature        {j_warm:.5e} eV/nm")
for place, value in zip(points, profile):
    print(f"strip J at y = {place:5.0f} nm            {value:.5e} eV/nm")
print(f"torque integrated over left half   {edge_left:.5e} eV/nm")
print(f"torque integrated over right half  {edge_right:.5e} eV/nm")
print(f"J integrated across strip          {flow_sum:.5e} eV")
print(f"torque dipole of strip             {dipole:.5e} eV")
print(f"band gap, rough input              {gap:.2f} eV")
print(f"nonparabolic J/J0, constant alpha  {factor:.3f}")
print(f"nonparabolic J/J0, falling alpha   {factor_var:.3f}")
print(f"weak-alpha nonparabolic J/J0       {factor_weak:.4f}")
print(f"1 + 6 EF/gap                       {1+6*ef/gap:.4f}")
print(f"well width, input                  {well:.0f} nm")
print(f"Dresselhaus constant, rough input  {gamma:.3f} eV nm^3")
print(f"linear Dresselhaus beta            {beta:.5f} eV nm")
print(f"J/J0 with linear Dresselhaus       {j_dress/j0:.4f}")
print(f"cubic Dresselhaus scale gamma kF^2 {gamma*kf**2:.5f} eV nm")
print(f"chemical potential at 300 K        {mu_room:.5f} eV")
print(f"J/J0 at 300 K, fixed density       {j_room/j0:.4f}")
print(f"mobility, rough input              {mobility:.0f} cm^2/(V s)")
print(f"hbar/tau from transport mobility   {broadening:.3e} eV")
print(f"parabolic hard-wall subband spacing {spacing:.3f} eV")
print(f"relative permittivity, rough input {permittivity:.0f}")
print(f"interaction parameter r_s          {rs:.3f}")
print("PASS")
```

Printed output:

```
effective mass                     0.04 electron masses
Rashba coupling alpha              0.030 eV nm
electron density                   0.0050 nm^-2
hbar^2/m                           1.9050 eV nm^2
a = m alpha/hbar^2                 0.01575 nm^-1
Fermi wavenumber without Rashba    0.1772 nm^-1
Fermi energy without Rashba        0.02992 eV
chemical potential at T=0          0.02945 eV
band bottom below crossing         2.362e-04 eV
spin splitting 2 alpha kF          0.01063 eV
alpha n/2 part of J                7.50000e-05 eV/nm
kinetic part of J                  -7.46053e-05 eV/nm
J from cubic law                   3.94709e-07 eV/nm
J from cubic law, converted        3.94709e-08 eV/angstrom
J from diagonalization             3.94709e-07 eV/nm
J at half alpha                    4.93386e-08 eV/nm
ratio of J, full to half alpha     8.00000
J at twice the chemical potential  3.94709e-07 eV/nm
J/J0 without torque on x spin      -3.1e-14
strip width                        300 nm
strip temperature                  77 K
bulk J at strip temperature        3.90228e-07 eV/nm
strip J at y =     5 nm            1.92306e-07 eV/nm
strip J at y =    10 nm            5.22225e-07 eV/nm
strip J at y =    25 nm            3.97281e-07 eV/nm
strip J at y =    50 nm            3.90063e-07 eV/nm
strip J at y =   100 nm            3.90229e-07 eV/nm
strip J at y =   150 nm            3.90228e-07 eV/nm
torque integrated over left half   3.90228e-07 eV/nm
torque integrated over right half  -3.90228e-07 eV/nm
J integrated across strip          1.14349e-04 eV
torque dipole of strip             -1.14353e-04 eV
band gap, rough input              0.40 eV
nonparabolic J/J0, constant alpha  1.446
nonparabolic J/J0, falling alpha   0.972
weak-alpha nonparabolic J/J0       1.4488
1 + 6 EF/gap                       1.4489
well width, input                  10 nm
Dresselhaus constant, rough input  0.027 eV nm^3
linear Dresselhaus beta            0.00266 eV nm
J/J0 with linear Dresselhaus       0.9921
cubic Dresselhaus scale gamma kF^2 0.00085 eV nm
chemical potential at 300 K        0.01970 eV
J/J0 at 300 K, fixed density       0.6834
mobility, rough input              100000 cm^2/(V s)
hbar/tau from transport mobility   2.894e-04 eV
parabolic hard-wall subband spacing 0.282 eV
relative permittivity, rough input 15
interaction parameter r_s          0.402
PASS
```
